\section*{Derivative coupling and diagonal correction at a linear conical intersection}

\section{The problem}

Two electronic states of a molecule meet at one point of a plane of nuclear coordinates $x,y$. In a basis of two electronic states $|1\rangle,|2\rangle$ that do not depend on the nuclear position, the electronic Hamiltonian is
\begin{equation}
H=t\,x\,\mathbf 1+k\,(x\,\sigma_z+y\,\sigma_x)
=\begin{pmatrix} tx+kx & ky\\ ky & tx-kx\end{pmatrix},\qquad k>0 .
\label{eq:H}
\end{equation}
Both coordinates are Cartesian lengths with the same mass $M$. Atomic units are used, so $\hbar=1$. With $x=\rho\cos\varphi$ and $y=\rho\sin\varphi$ the energies are $E_{u,l}=tx\pm k\rho$: a double cone with its apex at $\rho=0$, tilted if $t\neq0$. The upper and lower real eigenvectors are $|u\rangle$ and $|l\rangle$.

A nuclear packet is placed on the fixed state $|1\rangle$:
\begin{equation}
|\Psi\rangle=g(\rho)\,|1\rangle,\qquad g^2=\frac{e^{-\rho^2/w^2}}{\pi w^2}.
\label{eq:packet}
\end{equation}
The parameters are $k=0.1$ hartree/bohr, $M=10000$ electron masses and $w=0.2$ bohr.

\begin{enumerate}
\item Find the derivative coupling $\mathbf F=\langle l|\nabla u\rangle$.
\item Find $\oint\mathbf F\cdot d\mathbf r$, counterclockwise, on two circles of radius $0.8$ bohr, centred at $(0.3,0.2)$ and at $(1.5,0)$ bohr.
\item Find the diagonal correction $D_n=\langle\nabla n|\nabla n\rangle/(2M)$ of each surface and its mean over the density $g^2$.
\item Find the nuclear kinetic energy of the packet.
\end{enumerate}

\section{A tempting solution}

The eigenvectors turn by half the polar angle, so $\mathbf F=\nabla(\varphi/2)$, which has magnitude $1/(2\rho)$. A gradient has no curl. By Stokes' theorem its integral over a closed loop vanishes, so both circles give zero.

The diagonal correction is $|\mathbf F|^2/(2M)=1/(8M\rho^2)$. The packet has $\langle\rho^2\rangle=w^2$, so the mean correction is about
\[
\frac{1}{8Mw^2}=\frac{1}{8\cdot10^4\cdot0.04}=3.1\times10^{-4}\ \text{hartree}.
\]
The packet's own kinetic energy is $1/(2Mw^2)=1.25\times10^{-3}$ hartree. Adding the correction gives $1.56\times10^{-3}$ hartree.

\section{Where it fails}

The coupling and the local correction are right. Three later steps are not.

First, Stokes' theorem needs a field that is smooth on the whole surface bounded by the loop. The first circle encloses the apex, where $\mathbf F$ is undefined. A small circle of radius $r$ about the apex shows the trouble: its length is $2\pi r$, the tangential field on it is $1/(2r)$, and the product does not shrink with $r$.

Second, the mean of $1/\rho^2$ was replaced by $1/\langle\rho^2\rangle$. The first weights small $\rho$ heavily, and this density is nonzero at $\rho=0$. Whether the mean exists at all has to be examined.

Third, the correction was added to a kinetic energy that was already complete. The state \eqref{eq:packet} is written in a fixed electronic basis, where the nuclear gradient acts on $g$ alone. The diagonal correction appears when the same state is rewritten in the position-dependent basis, and other terms appear with it.

\section{The coupling}

In polar coordinates,
\[
H=t\,x\,\mathbf 1+k\rho\begin{pmatrix}\cos\varphi&\sin\varphi\\ \sin\varphi&-\cos\varphi\end{pmatrix}.
\]
Write $c=\cos(\varphi/2)$, $s=\sin(\varphi/2)$ and take
\begin{equation}
|u\rangle=\begin{pmatrix}c\\ s\end{pmatrix},\qquad
|l\rangle=\begin{pmatrix}-s\\ c\end{pmatrix}.
\label{eq:vectors}
\end{equation}
The matrix multiplying $k\rho$ turns $|u\rangle$ into
\[
\begin{pmatrix}\cos\varphi\,c+\sin\varphi\,s\\ \sin\varphi\,c-\cos\varphi\,s\end{pmatrix}
=\begin{pmatrix}\cos(\varphi-\varphi/2)\\ \sin(\varphi-\varphi/2)\end{pmatrix}=|u\rangle ,
\]
which confirms the eigenvalue $+1$. The matrix has trace zero, so the orthogonal vector $|l\rangle$ has eigenvalue $-1$.

The sign of $\mathbf F$ depends on the relative sign of the two vectors. It is fixed here by requiring the ordered pair $(u,l)$ to be right-handed, as in \eqref{eq:vectors}, where the determinant is $c^2+s^2=1$.

Differentiation gives $\partial_\varphi|u\rangle=\tfrac12(-s,c)^T=\tfrac12|l\rangle$, and there is no dependence on $\rho$. Since $\nabla\varphi=\mathbf e_\varphi/\rho$,
\begin{equation}
|\nabla u\rangle=\mathbf F\,|l\rangle,\qquad
\mathbf F=\tfrac12\nabla\varphi=\frac{\mathbf e_\varphi}{2\rho}.
\label{eq:F}
\end{equation}
Differentiating $\langle u|l\rangle=0$ gives $\langle u|\nabla l\rangle=-\mathbf F$. Because $|l\rangle$ is real and normalized, $\langle l|\nabla l\rangle=0$, and therefore $|\nabla l\rangle=-\mathbf F|u\rangle$.

A second route shows why neither slope enters. Differentiate $H|u\rangle=E_u|u\rangle$ and project on $\langle l|$. The term with $\nabla E_u$ drops by orthogonality, leaving
\[
\langle l|\nabla H|u\rangle+E_l\mathbf F=E_u\mathbf F
\quad\Longrightarrow\quad
\mathbf F=\frac{\langle l|\nabla H|u\rangle}{E_u-E_l}.
\]
The tilt contributes a multiple of $\langle l|u\rangle=0$. The other matrix elements are $\langle l|\sigma_z|u\rangle=-2sc=-\sin\varphi$ and $\langle l|\sigma_x|u\rangle=c^2-s^2=\cos\varphi$. Hence
\[
\mathbf F=\frac{k(-\sin\varphi,\cos\varphi)}{2k\rho}=\frac{\mathbf e_\varphi}{2\rho}.
\]
The slope in the numerator cancels the slope in the gap. A shallow circular cone and a steep one have the same coupling at the same distance. At $\rho=0.1$ bohr it is $5$ bohr$^{-1}$, and at $0.01$ bohr it is $50$ bohr$^{-1}$.

\section{The loop integral}

Along any path that avoids the apex,
\begin{equation}
\int\mathbf F\cdot d\mathbf r=\tfrac12\int d\varphi=\tfrac12\,\Delta\varphi ,
\label{eq:loop}
\end{equation}
where $\Delta\varphi$ is the change of the polar angle followed continuously. The first centre lies $\sqrt{0.3^2+0.2^2}=0.36$ bohr from the apex, less than the radius $0.8$ bohr. The circle winds once around the apex, $\Delta\varphi=2\pi$, and the integral is $\pi$. The second centre is $1.5$ bohr away, the apex lies outside, $\Delta\varphi=0$, and the integral is zero. Direct integration of the numerically computed coupling gives $3.141593$ and $0.000000$.

The value $\pi$ has a visible effect on the eigenvectors. When $\varphi$ grows by $2\pi$, both $c$ and $s$ change sign, so a real eigenvector followed continuously around the apex returns as its negative. Both members of the pair change sign together, and the product in $\langle l|\nabla u\rangle$ is unaffected. The coupling is single-valued although the vectors are not.

\subsection{An elliptical cone}

The form $1/(2\rho)$ relies on equal slopes in the two directions. Let
\[
H=t\,x\,\mathbf 1+a\,x\,\sigma_z+b\,y\,\sigma_x,\qquad a,b>0 .
\]
The eigenvectors are \eqref{eq:vectors} with $\varphi$ replaced by the polar angle $\theta$ of the point $(ax,by)$, so $\mathbf F=\tfrac12\nabla\theta$. From $\tan\theta=(b/a)\tan\varphi$,
\[
(1+\tan^2\theta)\,\frac{d\theta}{d\varphi}=\frac{b}{a}\,\frac{1}{\cos^2\varphi}
\quad\Longrightarrow\quad
\frac{d\theta}{d\varphi}=\frac{ab}{a^2\cos^2\varphi+b^2\sin^2\varphi}.
\]
The coupling is still angular, with $F_\varphi=(d\theta/d\varphi)/(2\rho)$. For $a=0.2$ and $b=0.1$ hartree/bohr, at $\rho=0.1$ bohr, it is $5\,b/a=2.5$ bohr$^{-1}$ on the $x$ axis and $5\,a/b=10$ bohr$^{-1}$ on the $y$ axis. The local coupling thus varies by a factor of four around a circle. The loop integral does not change, because $\theta$ also advances by $2\pi$ in one turn about the apex.

\section{The diagonal correction and its mean}

For the circular cone, \eqref{eq:F} gives $\langle\nabla u|\nabla u\rangle=|\mathbf F|^2\langle l|l\rangle$, and the same value follows for $|l\rangle$. Therefore
\begin{equation}
D_u=D_l=\frac{|\mathbf F|^2}{2M}=\frac{1}{8M\rho^2}.
\label{eq:D}
\end{equation}
This is the full correction within the two-state model. In a molecule, gradients of $|u\rangle$ and $|l\rangle$ towards further electronic states would add non-negative terms to $|\mathbf F|^2/(2M)$, and $\mathbf F$ itself would in general differ from \eqref{eq:F}.

At $\rho=0.1$ bohr, $D=1/(8\cdot10^4\cdot0.01)=1.25\times10^{-3}$ hartree, or $34.0$ meV. To see what happens near the apex, integrate over a ring $\varepsilon<\rho<R$:
\begin{equation}
\int_0^{2\pi}d\varphi\int_\varepsilon^R\frac{\rho\,d\rho}{8M\rho^2}
=\frac{2\pi}{8M}\int_\varepsilon^R\frac{d\rho}{\rho}
=\frac{\pi}{4M}\ln\frac R\varepsilon .
\label{eq:annulus}
\end{equation}
The area element supplies one factor $\rho$, which is one too few. With $R=1$ bohr the integral is $1.81$, $3.62$ and $5.43$ in units of $10^{-4}$ hartree bohr$^2$ for $\varepsilon=0.1$, $0.01$ and $0.001$ bohr. Each further decade adds the same amount, so there is no limit as $\varepsilon\to0$.

An elliptical cone does not cure this. Its correction carries the extra factor $(d\theta/d\varphi)^2$, whose angular mean is
\[
\frac1{2\pi}\int_0^{2\pi}\Big(\frac{d\theta}{d\varphi}\Big)^2d\varphi
=\frac1{2\pi}\int_0^{2\pi}\frac{d\theta}{d\varphi}\,d\theta
=\frac1{2\pi}\int_0^{2\pi}\frac{b^2\cos^2\theta+a^2\sin^2\theta}{ab}\,d\theta
=\frac{a^2+b^2}{2ab}.
\]
The third form uses $\tan\varphi=(a/b)\tan\theta$, differentiated as before with $a$ and $b$ exchanged. For $a=2b$ the factor is $5/4$, in agreement with the computed ratio $1.2500$. Unequal slopes strengthen the logarithm.

Now take the packet density and omit a disc of radius $\varepsilon$. With $q=\rho^2/w^2$, for which $dq/q=2\,d\rho/\rho$,
\begin{align}
\langle D\rangle_\varepsilon
&=\int_\varepsilon^\infty 2\pi\rho\,d\rho\;\frac{e^{-\rho^2/w^2}}{\pi w^2}\,\frac1{8M\rho^2}
=\frac1{4Mw^2}\int_\varepsilon^\infty e^{-\rho^2/w^2}\,\frac{d\rho}\rho\nonumber\\
&=\frac1{8Mw^2}\int_{\varepsilon^2/w^2}^\infty\frac{e^{-q}}q\,dq .
\label{eq:mean}
\end{align}
For $q<1$ the exponential exceeds $e^{-1}$, so for $\varepsilon<w$ the last integral is larger than $e^{-1}\ln(w^2/\varepsilon^2)$. This grows without bound. The mean of $D$ over this density is infinite, and the estimate $3.1\times10^{-4}$ hartree approximates nothing.

For $\varepsilon\ll w$ the exponential is close to one near the cutoff, and each decade adds
\[
\frac{\ln10}{4Mw^2}=\frac{2.3026}{1600}=1.439\times10^{-3}\ \text{hartree}.
\]
The growth is slow, which makes it easy to miss on a grid: a finite spacing acts as a cutoff and returns a finite number that depends on the spacing.

\section{The kinetic energy of the packet}

Expand the state in the position-dependent basis, $|\Psi\rangle=\chi_u|u\rangle+\chi_l|l\rangle$. Using $|\nabla u\rangle=\mathbf F|l\rangle$ and $|\nabla l\rangle=-\mathbf F|u\rangle$,
\[
|\nabla\Psi\rangle=(\nabla\chi_u-\mathbf F\chi_l)\,|u\rangle+(\nabla\chi_l+\mathbf F\chi_u)\,|l\rangle .
\]
The kinetic energy is $T=\frac1{2M}\int\langle\nabla\Psi|\nabla\Psi\rangle\,dx\,dy$. For real amplitudes the integrand $\langle\nabla\Psi|\nabla\Psi\rangle$ has three parts:
\begin{equation}
\underbrace{|\nabla\chi_u|^2+|\nabla\chi_l|^2}_{\text{amplitude}}
+\underbrace{|\mathbf F|^2(\chi_u^2+\chi_l^2)}_{\text{diagonal}}
+\underbrace{2\mathbf F\cdot(\chi_u\nabla\chi_l-\chi_l\nabla\chi_u)}_{\text{cross}} .
\label{eq:parts}
\end{equation}

Projecting \eqref{eq:packet} on the eigenvectors gives $\chi_u=gc$ and $\chi_l=-gs$. Their gradients are
\[
\nabla\chi_u=c\,g'\mathbf e_\rho-\frac{gs}{2\rho}\mathbf e_\varphi,\qquad
\nabla\chi_l=-s\,g'\mathbf e_\rho-\frac{gc}{2\rho}\mathbf e_\varphi .
\]
The radial and angular directions are orthogonal, so the amplitude part is
\[
(c^2+s^2)\,g'^2+\frac{g^2(s^2+c^2)}{4\rho^2}=g'^2+\frac{g^2}{4\rho^2}.
\]
The diagonal part is $g^2/(4\rho^2)$. In the cross part the angular components alone survive the product with $\mathbf F$:
\[
2\cdot\frac1{2\rho}\Big[gc\Big(-\frac{gc}{2\rho}\Big)+gs\Big(-\frac{gs}{2\rho}\Big)\Big]
=-\frac{g^2}{2\rho^2}.
\]
The three singular pieces add to $\tfrac14+\tfrac14-\tfrac12=0$ in units of $g^2/\rho^2$. What remains is $g'^2=\rho^2g^2/w^4$, and since $\langle\rho^2\rangle=w^2$,
\begin{equation}
T=\frac1{2M}\,\frac{\langle\rho^2\rangle}{w^4}=\frac1{2Mw^2}=\frac1{800}=1.25\times10^{-3}\ \text{hartree}.
\label{eq:T}
\end{equation}

The parts computed outside a disc of radius $\varepsilon$, each including the factor $1/(2M)$, are, in $10^{-3}$ hartree:
\begin{center}
\begin{tabular}{ccccc}
$\varepsilon$ (bohr) & amplitude & diagonal & cross & sum\\
$10^{-2}$ & 2.943 & 1.693 & $-3.385$ & 1.250\\
$10^{-3}$ & 4.381 & 3.131 & $-6.262$ & 1.250\\
$10^{-4}$ & 5.820 & 4.570 & $-9.140$ & 1.250
\end{tabular}
\end{center}
The diagonal column grows by $1.438$ in the first decade and by $1.439$ in the second, approaching the value predicted for $\varepsilon\ll w$. The cross column changes by minus twice these amounts, and the sum stays fixed to the digits shown. The infinity belongs to the way the energy is divided, and the state itself has a finite kinetic energy. A calculation that adds the diagonal correction but leaves out the coupling keeps two of the three singular pieces and loses the cancellation.

\section{One surface alone}

Suppose the coupling to the other surface is dropped while $D$ is kept. The total wavefunction $\chi|u\rangle$ or $\chi|l\rangle$ must be single-valued, so $\chi$ has to change sign in one turn about the apex to compensate for the electronic vector. The slowest such angular functions are $\cos(\varphi/2)$, $\sin(\varphi/2)$ and their combinations. The first is used here; all of them give the same exponent below. Near the apex the potential and the total energy stay finite, and the terms of order $\chi/\rho^2$ must balance among themselves:
\[
-\frac1{2M}\Big(\partial_\rho^2+\frac1\rho\partial_\rho+\frac1{\rho^2}\partial_\varphi^2\Big)\chi+\frac{\chi}{8M\rho^2}=0 .
\]
Insert $\chi=\rho^\nu\cos(\varphi/2)$. The radial derivatives give $\nu(\nu-1)+\nu=\nu^2$ and the angular one gives $-\tfrac14$. Multiplication by $2M\rho^2/\chi$ leaves
\begin{equation}
-\nu^2+\tfrac14+\tfrac14=0,\qquad \nu=\pm\frac1{\sqrt2}.
\end{equation}
The negative root has $|\nabla\chi|^2\sim\rho^{-2-\sqrt2}$ and an infinite kinetic energy, so it is rejected. With $\nu=0.707$ the amplitude vanishes at the apex. The mean correction then contains $\int_0\rho^{\sqrt2}\rho^{-2}\rho\,d\rho=\int_0\rho^{\sqrt2-1}d\rho$, which converges.

The divergence of \eqref{eq:mean} therefore does not make the one-surface equation meaningless. Its solutions vanish at the apex, where the sign change per turn and the correction each contribute $\tfrac14$ to $\nu^2$; either term alone would give $\nu=\tfrac12$. That hole belongs to the one-surface model: the two-state packet \eqref{eq:packet} has its largest density there and a finite energy.

The model loses its justification where the neglected coupling terms compete with the gap $2k\rho$. Taking $D$ as their scale, equality occurs at
\begin{equation}
\frac1{8M\rho_*^2}=2k\rho_*\quad\Longrightarrow\quad
\rho_*=(16Mk)^{-1/3}=(16000)^{-1/3}=0.0397\ \text{bohr}.
\end{equation}
At $0.1$ bohr the correction is one sixteenth of the gap of $0.02$ hartree. At $0.01$ bohr it is $0.125$ hartree against a gap of $0.002$ hartree, more than sixty times larger. Heavier nuclei or steeper cones shrink this region, but slowly, by the cube root. A small $D/(2k\rho)$ does not guarantee that one surface suffices: a fast nucleus enlarges the cross term, which contains $\nabla\chi$. Where one surface does suffice, the sign change of $\chi$ on a path around the apex must still be imposed, at any distance.

\section{Answers}

\begin{enumerate}
\item $\mathbf F=\mathbf e_\varphi/(2\rho)$ for the right-handed pair $(u,l)$.
\item The loop integral is $\pi$ for the first circle and $0$ for the second.
\item $D_u=D_l=1/(8M\rho^2)$. Its mean over $g^2$ is infinite, through a logarithm at the apex.
\item $T=1/(2Mw^2)=1.25\times10^{-3}$ hartree, or $34.0$ meV, with nothing to be added.
\end{enumerate}
The energy in the last answer equals $D$ at $0.1$ bohr because that radius is $w/2$, where $1/(8M\rho^2)=1/(2Mw^2)$. The numerical output below lists the values used here.

\section*{Computed values}
\begin{verbatim}
slope k = 0.1 hartree/bohr
mass M = 10000 electron masses
packet width w = 0.2 bohr
rho (bohr), coupling (1/bohr), gap (hartree), correction (hartree)
   0.50    1.0000    0.1000  5.0000e-05
   0.10    5.0000    0.0200  1.2500e-03
   0.05   10.0000    0.0100  5.0000e-03
   0.01   50.0000    0.0020  1.2500e-01
correction at 0.1 bohr = 34.01 meV
radius where correction equals gap = 0.03969 bohr
loop radius = 0.8 bohr
loop centres (bohr): apex inside (0.3, 0.2), apex outside (1.5, 0.0)
elliptical cone: a = 0.2 , b = 0.1 , tilt = 0.05 hartree/bohr
loop integral, circular, apex inside = 3.141593 rad, vector sign -1
loop integral, circular, apex outside = 0.000000 rad, vector sign +1
loop integral, elliptical, apex inside = 3.141593 rad, vector sign -1
loop integral, elliptical, apex outside = 0.000000 rad, vector sign +1
elliptical coupling at 0.1 bohr on x axis = 2.5000 1/bohr
elliptical coupling at 0.1 bohr on y axis = 10.0000 1/bohr
annulus outer radius R = 1.0 bohr
annulus integral, eps = 0.1 bohr: 1.8084e-04 hartree bohr^2
annulus integral, eps = 0.01 bohr: 3.6169e-04 hartree bohr^2
annulus integral, eps = 0.001 bohr: 5.4253e-04 hartree bohr^2
elliptical/circular annulus ratio = 1.2500 (no unit)
packet: eps (bohr), amplitude, diagonal, cross, sum (hartree)
  0.01  2.9427e-03  1.6927e-03  -3.3855e-03  1.2500e-03
  0.001  4.3811e-03  3.1311e-03  -6.2622e-03  1.2500e-03
  0.0001  5.8202e-03  4.5702e-03  -9.1404e-03  1.2500e-03
diagonal term growth per decade of eps = 1.4391e-03 hartree
full packet kinetic energy = 1.2500e-03 hartree
one-surface apex exponent = 0.7071 (no unit)
\end{verbatim}
